\section*{Margin comments on the linear heat capacity of a flexural branch: the sheet that nothing holds}

\paragraph{The lines under comment.}
A flat harmonic sheet has mass per area $\rho$, bending rigidity $\kappa$ and tension $\tau$. Its normal displacement obeys
\begin{equation}
\rho\,\omega^2=\kappa q^4+\tau q^2 ,
\label{eq:free}
\end{equation}
with $\omega$ the angular frequency and $q$ the wave number. At $\tau=0$ the flexural (ZA) branch contributes
\begin{equation}
\frac{C_0}{A}=\frac{\pi}{12}\,\frac{k_B^2T}{\hbar}\sqrt{\frac{\rho}{\kappa}}
\label{eq:linear}
\end{equation}
to the heat capacity per area. The comments below keep these premises: a continuum sheet, harmonic modes, fixed area, $A$ large enough to turn mode sums into integrals, and a dispersion that holds for all thermally occupied $q$. From the second comment on, $\tau=0$. The assumption examined is that a uniform normal displacement of the sheet costs no energy. A substrate removes it.

\paragraph{At ``$\rho\omega^2=\kappa q^4+\tau q^2$'': the term that is missing.}
Let $u(\mathbf r,t)$ be the normal displacement. Bending and tension store energy in $\nabla^2u$ and $\nabla u$, so neither responds to a constant $u$. That is why \eqref{eq:free} has no term of order $q^0$. Now place the sheet on an oxide, treated as a rigid wall, and let the contact act as a spring of stiffness $\gamma$ per area on the normal displacement. The potential energy becomes
\begin{equation}
E=\int d^2r\left[\frac{\kappa}{2}(\nabla^2u)^2+\frac{\tau}{2}|\nabla u|^2+\frac{\gamma}{2}u^2\right],
\end{equation}
and the equation of motion is
\begin{equation}
\rho\,\ddot u=-\kappa\nabla^4u+\tau\nabla^2u-\gamma u .
\end{equation}
A plane wave then gives, at $\tau=0$,
\begin{equation}
\omega^2=\omega_0^2+\frac{\kappa}{\rho}q^4,\qquad \omega_0=\sqrt{\frac{\gamma}{\rho}} .
\label{eq:gapped}
\end{equation}
The branch starts at $\omega_0$ instead of zero.

\paragraph{At ``the density of states is constant'': where the assumption enters.}
In two dimensions the number of modes per area with wave number below $q$ is $q^2/4\pi$. Solving \eqref{eq:gapped} for $q^2$ and differentiating with respect to $\omega$ gives the density of states per area,
\begin{equation}
g(\omega)=\frac{1}{4\pi}\sqrt{\frac{\rho}{\kappa}}\;\frac{\omega}{\sqrt{\omega^2-\omega_0^2}},\qquad \omega>\omega_0 ,
\label{eq:dos}
\end{equation}
and $g=0$ below $\omega_0$. For $\omega_0=0$ the last factor is 1, and $g$ is constant down to zero frequency. This is the step that uses the free sheet. With the spring, the constant is replaced by an empty interval followed by an inverse-square-root peak.

\paragraph{At ``hence $C\propto T$'': the integral behind the factor $\pi/12$.}
One mode of frequency $\omega$ has the heat capacity $k_Bf(x)$, where
\begin{equation}
f(x)=\frac{x^2e^x}{(e^x-1)^2}=\frac{(x/2)^2}{\sinh^2(x/2)},\qquad x=\frac{\hbar\omega}{k_BT}.
\end{equation}
With $x_0=\hbar\omega_0/k_BT$, the density \eqref{eq:dos} gives
\begin{equation}
\frac{C}{A}=\frac{1}{4\pi}\,\frac{k_B^2T}{\hbar}\sqrt{\frac{\rho}{\kappa}}\;J(x_0),\qquad
J(x_0)=\int_{x_0}^{\infty}\frac{x\,f(x)}{\sqrt{x^2-x_0^2}}\,dx .
\label{eq:J}
\end{equation}
For the free sheet $J(0)=\int_0^\infty f\,dx=\pi^2/3$, and \eqref{eq:linear} follows.

\paragraph{At ``for a small gap, expand'': a trap.}
It is tempting to expand the density of states in \eqref{eq:J} as $1+x_0^2/2x^2+\dots$ and to integrate from zero. The second term is positive and its integral diverges at small $x$, because $f(0)=1$. The expansion fails at the edge, where $x$ is comparable with $x_0$. Counting modes up to a fixed $X>x_0$ shows what happens there:
\begin{equation}
\int_{x_0}^{X}\frac{x\,dx}{\sqrt{x^2-x_0^2}}=\sqrt{X^2-x_0^2}=X-\frac{x_0^2}{2X}+\dots
\end{equation}
The empty interval removes a weight $x_0$, and the peak above it returns that weight to first order. No correction linear in $x_0$ survives in this count.

A change of variable avoids the trap. With $y=\sqrt{x^2-x_0^2}$ one has $dy=x\,dx/\sqrt{x^2-x_0^2}$, so
\begin{equation}
J(x_0)=\int_0^\infty f\!\left(\sqrt{y^2+x_0^2}\right)dy .
\label{eq:Jy}
\end{equation}
The gap now sits in a smooth integrand. Moreover, $\sinh(x/2)/(x/2)$ increases with $x>0$, so $f$ decreases. Hence $J(x_0)<J(0)$ for every $x_0>0$: at fixed $\rho$, $\kappa$ and $T$, the spring lowers the flexural heat capacity.

\paragraph{At ``the correction is of second order'': its coefficient.}
The function $f$ is even and analytic on the real axis, so $f(\sqrt s)$ is a smooth function of $s\ge0$. Its derivatives decay exponentially in $\sqrt s$ at large $s$. The integrand of \eqref{eq:Jy} may therefore be expanded in $x_0^2$:
\begin{equation}
J(x_0)=\frac{\pi^2}{3}+x_0^2\int_0^\infty\frac{f'(y)}{2y}\,dy+O(x_0^4).
\end{equation}
Integrate by parts with $f-1$ as the primitive of $f'$. Since $f-1=-y^2/12+\dots$ near zero and $f\to0$ at infinity, the boundary term $(f-1)/2y$ vanishes at both ends. What remains is elementary:
\begin{align}
\int_0^\infty\frac{f'(y)}{2y}\,dy
&=-\frac12\int_0^\infty\left[\frac1{y^2}-\frac{1}{4\sinh^2(y/2)}\right]dy\nonumber\\
&=-\frac12\left[\frac12\coth\frac y2-\frac1y\right]_0^\infty=-\frac14 .
\end{align}
The bracket is $1/2$ at infinity and zero at the origin, where the two poles cancel. Thus
\begin{equation}
\frac{C}{A}=\frac{\pi}{12}\,\frac{k_B^2T}{\hbar}\sqrt{\frac{\rho}{\kappa}}
\left[1-\frac{3}{4\pi^2}\left(\frac{\hbar\omega_0}{k_BT}\right)^2+O(x_0^4)\right].
\label{eq:result}
\end{equation}
Written as an absolute amount, the first correction is
\begin{equation}
\frac{\Delta C}{A}=-\frac{\hbar\,\gamma}{16\pi\,T\sqrt{\rho\kappa}} .
\label{eq:delta}
\end{equation}
It is proportional to the spring stiffness and to $1/T$, while the leading term grows as $T$. The expansion is one in small $\hbar\omega_0/k_BT$, so the linear law belongs to temperatures above the gap.

\paragraph{At ``graphene on SiO$_2$'': the size of the correction.}
Take a model of this stack with assumed parameters: $\rho=$ 8 × 10⁻⁷ kg/m$^2$, $\kappa=$ 1.5 eV and $\gamma=$ 10²⁰ N/m$^3$. The numbers that follow belong to this model. The gap is $\hbar\omega_0=$ 7.36 meV, or $\hbar\omega_0/k_B=$ 85.4 K. The table compares the first correction in \eqref{eq:result} with the full reduction $1-3J(x_0)/\pi^2$, obtained by numerical integration of \eqref{eq:Jy}.

\begin{center}
\begin{tabular}{cccc}
$T$ (K) & $x_0$ & first correction (\%) & full reduction (\%)\\
\hline
60 & 1.42 & 15.4 & 14.1\\
100 & 0.854 & 5.54 & 5.36\\
200 & 0.427 & 1.39 & 1.37
\end{tabular}
\end{center}

In all three rows the first correction overstates the reduction. At 100 K the free-sheet value is 8.63 × 10⁻⁵ J/(K\,m$^2$), and \eqref{eq:delta} takes away 4.78 × 10⁻⁶ J/(K\,m$^2$).

The result can also be turned round. The first correction equals a chosen fraction $p$ at
\begin{equation}
T_p=\frac{\hbar\omega_0}{2\pi k_B}\sqrt{\frac3p}.
\end{equation}
For $p=$ 1\,\% this is 235 K in the model.

\paragraph{At ``dominating the in-plane branches'': two conditions.}
An in-plane branch with $\omega=vq$ has the density of states $\omega/2\pi v^2$. Since $\int_0^\infty xf\,dx=6\zeta(3)$, it contributes
\begin{equation}
\frac{C_v}{A}=\frac{3\zeta(3)}{\pi}\,\frac{k_B^3T^2}{\hbar^2v^2}.
\end{equation}
Here the subscript names the branch velocity. Division of \eqref{eq:linear} by this expression gives
\begin{equation}
\frac{C_0}{C_v}=\frac{T_*}{T},\qquad
T_*=\frac{\pi^2}{36\,\zeta(3)}\,\frac{\hbar v^2}{k_B}\sqrt{\frac{\rho}{\kappa}} .
\end{equation}
The free sheet's flexural branch therefore dominates for $T\ll T_*$, and its lead grows without bound on cooling. For an assumed velocity $v=$ 15000 m/s, the model has $T_*=$ 715 K.

The spring adds a second condition, from below. Let it act on the normal displacement alone, so that $\omega=vq$ is kept in the plane. For $x_0\gg1$ one may put $f(x)\simeq x^2e^{-x}$ and $\sqrt{y^2+x_0^2}\simeq x_0+y^2/2x_0$ in \eqref{eq:Jy}. The Gaussian integral gives
\begin{equation}
J(x_0)\simeq\sqrt{\frac{\pi}{2}}\;x_0^{5/2}e^{-x_0}.
\end{equation}
As $T\to0$ the flexural part vanishes exponentially, whereas the in-plane part falls as $T^2$. The order of the two is then reversed. In the model at 5 K, the flexural branch holds 8.24 × 10⁻¹¹ J/(K\,m$^2$) and the in-plane branch 3.02 × 10⁻⁸ J/(K\,m$^2$). At 100 K the flexural branch is the larger one, at 8.17 × 10⁻⁵ against 1.21 × 10⁻⁵ J/(K\,m$^2$).

For the supported sheet, the linear law and the flexural lead thus require
\begin{equation}
\frac{\hbar\omega_0}{k_B}\ll T\ll T_* .
\end{equation}
The lower bound goes to zero with $\gamma$, which restores the statement for the free sheet.